**Q: Born charge or Callen charge in the LO–TO splitting?**

I'm trying to understand the LO–TO splitting of cubic BN. One formula has the Born charge divided by ε∞, another has the Callen charge multiplied by ε∞. Is there a model small enough to solve by hand that gives both, so I can check the factors?

**Answer**

Yes: one lattice coordinate and one electronic coordinate are enough. I use Gaussian units; ε₀ is the static dielectric constant and e > 0.

**Model**

Let u be the displacement of the B sublattice relative to N, and w that of an electronic shell relative to its N core. Per primitive cell of volume v:

energy = ½Au² − guw + ½kw², with k > 0 and Ak > g²
dipole = vP = e(Xu + Yw)

E is the macroscopic field; local-field terms are contained in A, g and k. The shell has no inertia, and μ is the reduced mass of B and N:

μü = −Au + gw + eXE
0 = gu − kw + eYE

Write κ = 4πe²/v. The second equation gives w = (gu + eYE)/k, hence

- at E = 0: eZB = v dP/du, so ZB = X + Yg/k
- at u = 0: ε∞ = 1 + κY²/k

Without the shell (Y = 0), ε∞ = 1 and the two charges would coincide.

**The two modes**

Take q → 0 without retardation or free charge. Then E is parallel to q and q·D = 0, so the transverse mode has E = 0 and the longitudinal mode has D = 0, i.e. E = −4πP.

TO: μωT² = A − g²/k

LO: inserting eE = −κ(Xu + Yw) and eliminating w,
μωL² = A + κX² − (g − κXY)²/(k + κY²)

Subtracting and collecting terms:

μ(ωL² − ωT²) = κ(X + Yg/k)²/(1 + κY²/k) = κZB²/ε∞

The Callen charge is eZC = v dP/du at D = 0. There w = (g − κXY)u/(k + κY²), so

ZC = (kX + gY)/(k + κY²) = ZB/ε∞

**General statement, recovered**

ωL² − ωT² = 4πZB²e²/(ε∞μv) = 4πε∞ZC²e²/(μv)

In a static field, μωT²u = eZBE, which adds the lattice part to ε∞:

ε₀ − ε∞ = 4πZB²e²/(μvωT²)

Together these give ε₀/ε∞ = ωL²/ωT².

**Numbers**

The masses are 10.81 amu (B) and 14.007 amu (N). All other parameters are assumed, so the results belong to the model: cubic lattice constant a = 3.6 Å with v = a³/4, A = 30, g = 9, k = 18 eV/Å², X = 3, Y = −2.

- κ = 15.51 eV/Å²
- ZB = 2.00, ε∞ = 4.45, ZC = 0.450
- μωT² = 25.50 eV/Å²
- μωL² = 39.45 eV/Å², from the LO equation
- their difference: 13.95 eV/Å²
- κZB²/ε∞ = 13.95 eV/Å²
- κε∞ZC² = 13.95 eV/Å²

As wavenumbers ω/(2πc), with c the speed of light, the modes lie at 1066 cm⁻¹ (TO) and 1326 cm⁻¹ (LO). The static constant is ε₀ = 6.88, and ε₀/ε∞ = 1.547 equals ωL²/ωT² = 1.547.

So both formulas describe the same splitting: ε∞ divides ZB² but multiplies ZC².